# Electrode attraction and piezoelectric strain in a hafnia capacitor: a program that tests the result

```python
"""Electrode attraction versus piezoelectric strain in a thin dielectric film.

Result under test: a laterally clamped film with strain-independent relative
permittivity eps_r is squeezed by p = eps0*eps_r*E^2/2 and strained by -p/C.
A piezoelectric coefficient d adds the strain d*E. Both d and eps_r are taken
as independent of the field, so saturation at high field is left out.
Symbols: E field (voltage / original thickness), C clamped stiffness,
s thickness strain (positive = expansion), P polarization, D charge density,
g = -d ln(eps_r)/ds, nu Poisson ratio, alpha thermal expansion coefficient.
Equilibria are found from energies and compared with the derived formulas.
"""
import mpmath as mp
from scipy.constants import epsilon_0 as eps0

mp.mp.dps = 30

# Inputs in SI units
eps_r = 30.0
E = 3.0e8
C = 400e9
d = 5e-12
thickness = 10e-9
P_rem = 0.20
nu = 0.3
alpha = 6e-6
E_break = 5.0e8


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


def constant_eps(s):
    return eps_r


def constant_P(s):
    return P_rem


def clausius_mossotti_eps(s):
    """Fixed polarizability; number density varies as 1/(1+s)."""
    x = (eps_r - 1) / (eps_r + 2) / (1 + s)
    return (1 + 2 * x) / (1 - x)


def energy(s, field, eps_of_s=constant_eps, P_of_s=constant_P):
    """Energy per original volume at fixed voltage, battery included."""
    electrical = eps0 * eps_of_s(s) * field**2 / (2 * (1 + s))
    return C * s**2 / 2 - electrical - P_of_s(s) * field


def equilibrium(field, eps_of_s=constant_eps, P_of_s=constant_P):
    def slope(s):
        return mp.diff(lambda q: energy(q, field, eps_of_s, P_of_s), s) / C
    return mp.findroot(slope, (mp.mpf(0), mp.mpf("1e-4")))


# Derived formulas
pressure = eps0 * eps_r * E**2 / 2
s_attr = -pressure / C
s_piezo = d * E
ratio = s_piezo / abs(s_attr)
local_slope = -eps0 * eps_r * E / C
E_equal = 2 * C * d / (eps0 * eps_r)

# Pressure at fixed charge, with a remanent polarization present
D = eps0 * eps_r * E + P_rem
p_charge = mp.diff(lambda t: t * (D - P_rem)**2 / (2 * eps0 * eps_r),
                   mp.mpf(thickness))
p_voltage = mp.diff(lambda s: energy(s, E), mp.mpf(0))
assert close(p_charge, pressure, 1e-10)
assert close(p_voltage, pressure, 1e-10)
p_wrong = D**2 / (2 * eps0 * eps_r)
assert p_wrong > 2 * p_charge

# Equilibrium strain and its local slope; field growth on thinning is kept
s_numeric = equilibrium(E)
assert close(s_numeric, s_attr, 1e-3)
step = 1e-3 * E
slope_numeric = (equilibrium(E + step) - equilibrium(E - step)) / (2 * step)
assert close(slope_numeric, local_slope, 1e-3)

# Piezoelectric part from strain-dependent polarization, both signs of d
totals = {}
for sign in (1, -1):
    def P_linear(s, sign=sign):
        return P_rem + sign * d * C * s
    totals[sign] = equilibrium(E, P_of_s=P_linear)
    # Piezoelectric strain changes the squeezing pressure by about 0.3 %
    assert close(totals[sign] - sign * s_piezo, s_attr, 1e-2)


# Field multiple at which the two stresses cancel in an unstrained film
def blocked_stress(multiple):
    return mp.diff(lambda s: energy(s, multiple * E,
                                    P_of_s=lambda q: P_rem + d * C * q),
                   mp.mpf(0)) / C


multiple_equal = mp.findroot(blocked_stress, (mp.mpf(40), mp.mpf(60)))
assert close(multiple_equal * E, E_equal, 1e-8)
assert close(multiple_equal, ratio, 1e-8)

# Electrostriction estimate from a strain-dependent permittivity, with the
# local-field factor held fixed; its change with strain can contribute more
# than the density change kept here
g = (eps_r - 1) * (eps_r + 2) / (3 * eps_r)
s_electro = (1 + g) * s_attr
s_electro_numeric = equilibrium(E, eps_of_s=clausius_mossotti_eps)
# The formula is linear in strain; the next order is below one per cent
assert close(s_electro_numeric, s_electro, 2e-2)

# Isotropic elasticity with the same clamped stiffness
lam = C * nu / (1 - nu)
mu = (C - lam) / 2


def elastic(sx, sz):
    return lam / 2 * (2 * sx + sz)**2 + mu * (2 * sx**2 + sz**2)


def free_energy_free_sides(sx, sz):
    return (elastic(sx, sz)
            - eps0 * eps_r * E**2 * (1 + sx)**2 / (2 * (1 + sz))) / C


free_solution = mp.findroot(
    [lambda x, z: mp.diff(free_energy_free_sides, (x, z), (1, 0)),
     lambda x, z: mp.diff(free_energy_free_sides, (x, z), (0, 1))],
    (mp.mpf(0), mp.mpf(0)))
young = C * (1 + nu) * (1 - 2 * nu) / (1 - nu)
s_free = -pressure * (1 + 2 * nu) / young
assert close(free_solution[1], s_free, 1e-3)

# Thermal strain on a rigid substrate, for a rise of one kelvin
thermal_per_K = alpha * (1 + nu) / (1 - nu)
thermal_numeric = mp.findroot(
    lambda s: mp.diff(lambda q: elastic(-alpha, q - alpha), s) / C,
    (mp.mpf(0), mp.mpf("1e-4")))
assert close(thermal_numeric, thermal_per_K, 1e-8)
dT_equal = abs(s_attr) / thermal_per_K

# Values at the rough breakdown field
p_break = mp.diff(lambda s: energy(s, E_break), mp.mpf(0))
s_break = equilibrium(E_break)
ratio_break = d * E_break / abs(s_break)
assert close(ratio_break, ratio * E / E_break, 1e-3)


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {format(float(value), fmt)} {unit}".rstrip())


print("INPUTS")
show("vacuum permittivity", eps0, "F/m", ".5g")
show("relative permittivity", eps_r, "")
show("field", E / 1e8, "MV/cm")
show("clamped stiffness C", C / 1e9, "GPa")
show("piezoelectric coefficient d", d * 1e12, "pm/V")
show("film thickness", thickness * 1e9, "nm")
show("voltage", E * thickness, "V")
show("remanent polarization (rough)", P_rem * 100, "uC/cm2")
show("Poisson ratio (rough)", nu, "")
show("thermal expansion (rough)", alpha, "1/K")
show("breakdown field (rough)", E_break / 1e8, "MV/cm")
print("MAIN RESULTS")
show("attraction pressure, formula", pressure / 1e6, "MPa")
show("attraction pressure, fixed charge", p_charge / 1e6, "MPa")
show("attraction strain, formula", s_attr, "")
show("attraction strain, energy minimum", s_numeric, "")
show("piezoelectric strain", s_piezo, "")
show("piezoelectric / attraction ratio", ratio, "")
show("attraction thickness change", s_attr * thickness * 1e12, "pm")
show("piezoelectric thickness change", s_piezo * thickness * 1e12, "pm")
show("attraction average slope s/E", s_attr / E * 1e12, "pm/V")
show("attraction local slope ds/dE", local_slope * 1e12, "pm/V")
show("total strain, d positive", totals[1], "")
show("total strain, d negative", totals[-1], "")
show("piezoelectric stress coefficient dC", d * C, "C/m2")
show("extrapolated field of equal strains", E_equal / 1e8, "MV/cm")
print("POLARIZATION CHECK")
show("dielectric charge density", eps0 * eps_r * E * 100, "uC/cm2")
show("total charge density D", D * 100, "uC/cm2")
show("wrong pressure from total D", p_wrong / 1e6, "MPa")
print("NEGLECTED EFFECTS")
show("Clausius-Mossotti g", g, "")
show("strain with this g, linear formula", s_electro, "")
show("strain with this g, energy minimum", s_electro_numeric, "")
show("its size / piezoelectric strain", abs(s_electro_numeric) / s_piezo, "")
show("positive g needed to match piezoelectric size", ratio - 1, "")
show("Young modulus for free sides", young / 1e9, "GPa")
show("attraction strain with free sides", s_free, "")
show("free / clamped strain ratio", s_free / s_attr, "")
show("clamped thermal strain per kelvin", thermal_per_K, "1/K")
show("heating with equal strain size", dT_equal, "K")
show("pressure at breakdown field", p_break / 1e6, "MPa")
show("attraction strain at breakdown field", s_break, "")
show("strain ratio at breakdown field", ratio_break, "")
print("every check passed")
```

Printed output:

```
INPUTS
vacuum permittivity: 8.8542e-12 F/m
relative permittivity: 30
field: 3 MV/cm
clamped stiffness C: 400 GPa
piezoelectric coefficient d: 5 pm/V
film thickness: 10 nm
voltage: 3 V
remanent polarization (rough): 20 uC/cm2
Poisson ratio (rough): 0.3
thermal expansion (rough): 6e-06 1/K
breakdown field (rough): 5 MV/cm
MAIN RESULTS
attraction pressure, formula: 11.95 MPa
attraction pressure, fixed charge: 11.95 MPa
attraction strain, formula: -2.988e-05
attraction strain, energy minimum: -2.988e-05
piezoelectric strain: 0.0015
piezoelectric / attraction ratio: 50.2
attraction thickness change: -0.2988 pm
piezoelectric thickness change: 15 pm
attraction average slope s/E: -0.09961 pm/V
attraction local slope ds/dE: -0.1992 pm/V
total strain, d positive: 0.00147
total strain, d negative: -0.00153
piezoelectric stress coefficient dC: 2 C/m2
extrapolated field of equal strains: 150.6 MV/cm
POLARIZATION CHECK
dielectric charge density: 7.969 uC/cm2
total charge density D: 27.97 uC/cm2
wrong pressure from total D: 147.2 MPa
NEGLECTED EFFECTS
Clausius-Mossotti g: 10.31
strain with this g, linear formula: -0.000338
strain with this g, energy minimum: -0.0003405
its size / piezoelectric strain: 0.227
positive g needed to match piezoelectric size: 49.2
Young modulus for free sides: 297.1 GPa
attraction strain with free sides: -6.436e-05
free / clamped strain ratio: 2.154
clamped thermal strain per kelvin: 1.114e-05 1/K
heating with equal strain size: 2.682 K
pressure at breakdown field: 33.2 MPa
attraction strain at breakdown field: -8.302e-05
strain ratio at breakdown field: 30.11
every check passed
```
